# Why buried strained islands attract later ones, and how spacers weaken this: a numerical check

```python
"""
Result under test: a small buried island (volume V, linear misfit e0) at depth d
below a free surface gives the areal surface strain
    t(r) = C (2 d^2 - r^2) / (r^2 + d^2)^(5/2),   C = (1 + nu) e0 V / pi,
and shifts the chemical potential of a new film of misfit em by
    delta_mu = -Omega M em t     (M: biaxial modulus, Omega: volume per atom).
On the axis the shift falls as d^-3 for an isolated island much smaller than d.
Also tested: finite island width, periodic arrays, and nucleation above the island.
Isotropic elasticity with equal moduli; lengths in nm, moduli in GPa.
"""
import numpy as np
import sympy as sp
from scipy import constants
from scipy.integrate import quad
from scipy.optimize import minimize_scalar
from scipy.sparse import coo_matrix
from scipy.sparse.linalg import spsolve
from scipy.special import j0

nu = 0.28
biaxial_modulus = 180.0
young = biaxial_modulus * (1 - nu)
shear = young / (2 * (1 + nu))
lame = 2 * shear * nu / (1 - 2 * nu)


def point_shape(r, d):
    """Areal surface strain of a point inclusion divided by C."""
    return (2 * d**2 - r**2) / (r**2 + d**2) ** 2.5


# --- Image solution: equilibrium, free surface and surface strain -------------
x, y, z = sp.symbols("x y z", real=True)
axes = (x, y, z)
nus = sp.Rational(7, 25)
depth_s = sp.Rational(3, 2)
psi = 1 / sp.sqrt(x**2 + y**2 + (z - depth_s) ** 2)
phi = 1 / sp.sqrt(x**2 + y**2 + (z + depth_s) ** 2)
phi_z = sp.diff(phi, z)
u = [-sp.diff(psi, q) - (3 - 4 * nus) * sp.diff(phi, q)
     - 2 * z * sp.diff(phi_z, q) for q in axes]
u[2] += 2 * (3 - 4 * nus) * phi_z
div_u = sum(sp.diff(u[i], axes[i]) for i in range(3))
inside = {x: 0.7, y: -0.4, z: 0.9}
surface = {x: 0.7, y: -0.4, z: 0}
navier = [sum(sp.diff(u[i], q, 2) for q in axes)
          + sp.diff(div_u, axes[i]) / (1 - 2 * nus) for i in range(3)]
traction = [sp.diff(u[0], z) + sp.diff(u[2], x),
            sp.diff(u[1], z) + sp.diff(u[2], y),
            2 * nus / (1 - 2 * nus) * div_u + 2 * sp.diff(u[2], z)]
navier_error = max(abs(float(e.subs(inside).evalf())) for e in navier)
traction_error = max(abs(float(e.subs(surface).evalf())) for e in traction)
assert navier_error < 1e-10 and traction_error < 1e-10
areal = float((sp.diff(u[0], x) + sp.diff(u[1], y)).subs(surface).evalf())
r_test = np.hypot(0.7, 0.4)
assert abs(areal - 4 * (1 - nu) * point_shape(r_test, 1.5)) < 1e-10


# --- Independent finite elements for a laterally sinusoidal eigenstrain -------
def surface_response(k):
    """Surface strain for unit integrated eigenstrain in a slab at depth 1."""
    nodes = np.concatenate((np.linspace(0, 2, 401),
                            np.geomspace(2, 2 + 20 / k, 201)[1:]))
    h = np.diff(nodes)
    mid = (nodes[1:] + nodes[:-1]) / 2
    eigen = np.where(abs(mid - 1) < 0.05, 10.0, 0.0)
    stiff = np.array([[lame + 2 * shear, lame, 0],
                      [lame, lame + 2 * shear, 0], [0, 0, shear]])
    ne = len(h)
    ke = np.zeros((ne, 4, 4))
    fe = np.zeros((ne, 4))
    for xi in (-1 / np.sqrt(3), 1 / np.sqrt(3)):
        b = np.zeros((ne, 3, 4))
        for j, sign in enumerate((-1, 1)):
            shape = (1 + sign * xi) / 2
            b[:, 0, 2 * j] = k * shape
            b[:, 1, 2 * j + 1] = sign / h
            b[:, 2, 2 * j] = sign / h
            b[:, 2, 2 * j + 1] = -k * shape
        ke += np.einsum("eia,ij,ejb,e->eab", b, stiff, b, h / 2)
        load = (3 * lame + 2 * shear) * eigen * h / 2
        fe += (b[:, 0] + b[:, 1]) * load[:, None]
    dof = 2 * np.arange(ne)[:, None] + np.arange(4)
    rows = np.repeat(dof, 4, axis=1).ravel()
    cols = np.tile(dof, (1, 4)).ravel()
    size = 2 * len(nodes)
    matrix = coo_matrix((ke.ravel(), (rows, cols)), shape=(size, size)).tocsc()
    force = np.zeros(size)
    np.add.at(force, dof.ravel(), fe.ravel())
    free = size - 2
    return k * spsolve(matrix[:free, :free], force[:free])[0]


for k in (0.5, 2.0, 6.0):
    slab_mean = quad(lambda q: np.exp(-k * q), 0.95, 1.05)[0] / 0.1
    expected = 2 * (1 + nu) * k * slab_mean
    assert abs(surface_response(k) / expected - 1) < 0.01  # mesh error

gx, gw = np.polynomial.legendre.leggauss(48)
ks, kw = 10 * (gx + 1), 10 * gw
responses = np.array([surface_response(k) for k in ks])
fem_rows = []
for r in (0.0, 0.7, 1.4, 2.0):
    fem = np.sum(kw * ks * j0(ks * r) * responses) / (2 * np.pi)
    ref = (1 + nu) / np.pi * quad(lambda q: point_shape(r, q), 0.95, 1.05)[0] / 0.1
    fem_rows.append((r, fem, ref))
    assert abs(fem - ref) < 0.005 * 2 * (1 + nu) / np.pi  # mesh error

rim = minimize_scalar(lambda r: point_shape(r, 1.0), bounds=(1, 4),
                      method="bounded", options={"xatol": 1e-9})
assert abs(rim.x - 2) < 1e-5
assert point_shape(1.41, 1.0) > 0 > point_shape(1.42, 1.0)

# --- Film energy by relaxation of the normal strain --------------------------
e0 = em = 0.04
omega = 0.020
to_mev = 1e-18 / constants.e * 1000  # GPa nm^3 to meV


def film_energy(s1, s2, misfit):
    e1, e2 = s1 - misfit, s2 - misfit

    def density(e3):
        return (lame / 2 * (e1 + e2 + e3) ** 2
                + shear * (e1**2 + e2**2 + e3**2))
    return omega * to_mev * minimize_scalar(density).fun


coupling = omega * biaxial_modulus * em * to_mev
s1, s2 = 0.001, 0.0004
slope = (film_energy(s1, s2, em) - film_energy(-s1, -s2, em)) / 2
assert abs(slope / (-coupling * (s1 + s2)) - 1) < 1e-5

# --- Disc-shaped buried island ----------------------------------------------
radius, height = 10.0, 3.0
volume = np.pi * radius**2 * height
strength = (1 + nu) * e0 * volume / np.pi
dx, dw = np.polynomial.legendre.leggauss(16)
rho = radius * np.sqrt((dx + 1) / 2)
angles = 2 * np.pi * (np.arange(32) + 0.5) / 32


def disc_strain(r, d, thick=0.0):
    """Average the point field over the disc, optionally over its height."""
    total = 0.0
    for shift, weight in ((-np.sqrt(0.6), 5 / 18), (0, 8 / 18),
                          (np.sqrt(0.6), 5 / 18)):
        q = d + shift * thick / 2
        dist2 = r**2 + rho[:, None] ** 2 - 2 * r * rho[:, None] * np.cos(angles)
        field = point_shape(np.sqrt(np.maximum(dist2, 0)), q)
        total += weight * np.sum(dw[:, None] / 2 * field) / len(angles)
    return strength * total


# --- Nucleation from a shared adatom reservoir -------------------------------
temperature = 900.0
kt = constants.k * temperature / constants.e * 1000
drive, edge = 50.0, 250.0


def barrier(delta_mu):
    return 4 * edge**3 / (27 * (drive - delta_mu) ** 2)


def numerical_barrier(delta_mu):
    found = minimize_scalar(lambda n: n * (drive - delta_mu) - edge * n ** (2 / 3),
                            bounds=(1, 300), method="bounded",
                            options={"xatol": 1e-7})
    return -found.fun, found.x


barrier0, critical_size = numerical_barrier(0.0)
for shift in (-10.0, 0.0, 5.0):
    assert abs(numerical_barrier(shift)[0] / barrier(shift) - 1) < 1e-8
barrier_slope = (numerical_barrier(0.1)[0] - numerical_barrier(-0.1)[0]) / 0.2
assert abs(barrier_slope / critical_size - 1) < 1e-3


def paired_fraction(d, sign=1):
    """Nuclei within 10 nm of the axis, in a cell of radius 50 nm."""
    parts = []
    for low, high in ((0.0, 10.0), (10.0, 50.0)):
        rs = low + (high - low) * (gx + 1) / 2
        mu = np.array([-sign * coupling * disc_strain(r, d) for r in rs])
        rate = np.exp(-(barrier(mu) - barrier(0.0)) / kt)
        parts.append(np.sum(gw * (high - low) / 2 * rs * rate))
    return parts[0] / sum(parts)


table = []
for d in (10.0, 20.0, 40.0, 80.0):
    t = disc_strain(0.0, d)
    assert abs(t / (2 * strength / (radius**2 + d**2) ** 1.5) - 1) < 1e-6
    exponent = -np.log(disc_strain(0, 1.001 * d) / disc_strain(0, d / 1.001)) \
        / (2 * np.log(1.001))
    assert abs(exponent - 3 * d**2 / (radius**2 + d**2)) < 1e-4
    mu = -coupling * t
    gain = np.exp(-(barrier(mu) - barrier(0.0)) / kt)
    table.append((d, t, 2 * strength / d**3, mu, exponent, gain,
                  paired_fraction(d)))
random_fraction = (10.0 / 50.0) ** 2
fractions = [row[-1] for row in table]
assert all(a > b for a, b in zip(fractions, fractions[1:]))
assert fractions[-1] > random_fraction
opposite_fraction = paired_fraction(20.0, -1)
assert opposite_fraction < random_fraction
height_effect = disc_strain(0, 10.0, height) / disc_strain(0, 10.0) - 1
assert abs(height_effect) < 0.02
t20 = table[1][1]
full_shift = film_energy(t20 / 2, t20 / 2, em) - film_energy(0, 0, em)
opposite_shift = film_energy(t20 / 2, t20 / 2, -em) - film_energy(0, 0, -em)
assert full_shift < 0 < opposite_shift
assert abs(full_shift / table[1][3] - 1) < 0.05  # omitted quadratic term

# --- Square array: real-space sum against reciprocal-space sum ---------------
cells = np.arange(-300, 301)
ax, ay = np.meshgrid(cells, cells)
gxv, gyv = np.meshgrid(np.arange(-8, 9), np.arange(-8, 9))
g_length = 2 * np.pi * np.hypot(gxv, gyv)
array_rows = []
for d in (0.5, 1.0, 1.5):
    direct = np.sum(point_shape(np.hypot(ax, ay), d)
                    - point_shape(np.hypot(ax + 0.5, ay + 0.5), d))
    phase = 1 - np.cos(np.pi * (gxv + gyv))
    fourier = np.sum(2 * np.pi * g_length * np.exp(-g_length * d) * phase)
    leading = 32 * np.pi**2 * np.exp(-2 * np.pi * d)
    isolated = point_shape(0, d) - point_shape(np.sqrt(0.5), d)
    assert abs(direct - fourier) < 1e-4  # finite real-space cutoff
    array_rows.append((d, direct, leading, isolated))
assert abs(array_rows[2][1] / array_rows[2][2] - 1) < 0.01

# --- Numbers for the text ---------------------------------------------------
print(f"Poisson ratio {nu:.2f}; biaxial modulus {biaxial_modulus:.0f} GPa")
print(f"misfits: buried {e0:.2f}, new film {em:.2f}")
print(f"volume per atom {omega:.3f} nm^3; temperature {temperature:.0f} K")
print(f"disc radius {radius:.0f} nm, height {height:.0f} nm")
print(f"disc volume {volume:.1f} nm^3; strength C {strength:.3f} nm^3")
print(f"energy coupling Omega*M*em {coupling:.1f} meV per unit areal strain")
print(f"kT {kt:.2f} meV; drive g {drive:.0f} meV; edge a {edge:.0f} meV")
print(f"critical size {critical_size:.2f} atoms; barrier {barrier0:.1f} meV")
print(f"point field: minimum at r/d {rim.x:.4f}")
print(f"point field: minimum/peak {rim.fun / point_shape(0, 1):.5f}")
print("surface strain times d^3/(e0 V): r/d, finite elements, formula")
for row in fem_rows:
    print("  %.1f  %.5f  %.5f" % row)
print("disc results, one line per spacer thickness d:")
for d, t, point, mu, exponent, gain, fraction in table:
    print(f"d {d:.0f} nm: areal strain disc {t:.6f}, point {point:.6f}")
    print(f"  shift {mu:.4f} meV; local exponent {exponent:.3f}")
    print(f"  axial rate gain {gain:.3f}; paired fraction {fraction:.4f}")
print(f"random paired fraction {random_fraction:.4f}")
print(f"opposite new misfit, d 20 nm: paired fraction {opposite_fraction:.4f}")
print(f"d 20 nm, shift with quadratic term: {full_shift:.4f} meV")
print(f"same, opposite new misfit: {opposite_shift:.4f} meV")
hartree_mev = constants.value("Hartree energy in eV") * 1000
print(f"d 20 nm, linear shift: {table[1][3] / hartree_mev * 1e6:.2f} microhartree")
print(f"disc height effect on strain at d 10 nm: {100 * height_effect:.2f} percent")
print("top-minus-hollow strain times p^3/C for square array of period p:")
print("  d/p, array sum, leading exponential, isolated island")
for row in array_rows:
    print("  %.1f  %.5f  %.5f  %.5f" % row)
print("done: every assertion held")
```

Running it gives:

```
Poisson ratio 0.28; biaxial modulus 180 GPa
misfits: buried 0.04, new film 0.04
volume per atom 0.020 nm^3; temperature 900 K
disc radius 10 nm, height 3 nm
disc volume 942.5 nm^3; strength C 15.360 nm^3
energy coupling Omega*M*em 898.8 meV per unit areal strain
kT 77.56 meV; drive g 50 meV; edge a 250 meV
critical size 37.04 atoms; barrier 925.9 meV
point field: minimum at r/d 2.0000
point field: minimum/peak -0.01789
surface strain times d^3/(e0 V): r/d, finite elements, formula
  0.0  0.81885  0.81896
  0.7  0.22678  0.22676
  1.4  0.00097  0.00098
  2.0  -0.01459  -0.01459
disc results, one line per spacer thickness d:
d 10 nm: areal strain disc 0.010861, point 0.030720
  shift -9.7618 meV; local exponent 1.500
  axial rate gain 35.936; paired fraction 0.4114
d 20 nm: areal strain disc 0.002748, point 0.003840
  shift -2.4696 meV; local exponent 2.400
  axial rate gain 2.996; paired fraction 0.0880
d 40 nm: areal strain disc 0.000438, point 0.000480
  shift -0.3939 meV; local exponent 2.824
  axial rate gain 1.204; paired fraction 0.0452
d 80 nm: areal strain disc 0.000059, point 0.000060
  shift -0.0527 meV; local exponent 2.954
  axial rate gain 1.025; paired fraction 0.0404
random paired fraction 0.0400
opposite new misfit, d 20 nm: paired fraction 0.0157
d 20 nm, shift with quadratic term: -2.4271 meV
same, opposite new misfit: 2.5120 meV
d 20 nm, linear shift: -90.75 microhartree
disc height effect on strain at d 10 nm: 0.84 percent
top-minus-hollow strain times p^3/C for square array of period p:
  d/p, array sum, leading exponential, isolated island
  0.5  15.01548  13.64814  16.00000
  1.0  0.59091  0.58979  1.45567
  1.5  0.02549  0.02549  0.27364
done: every assertion held
```
